# White-line branching ratio and the spin-orbit expectation value

## 1. Premises and conventions

The $L_3$ and $L_2$ white lines are the $2p_{3/2}\to nd$ and $2p_{1/2}\to nd$ parts of the X-ray absorption. The quantity sought is

$$B=\frac{I_{L_3}}{I_{L_3}+I_{L_2}} .$$

Angular momenta $\mathbf l$ and $\mathbf s$ are in units of $\hbar$, so $\mathbf l\cdot\mathbf s$ is a pure number.

1. Transitions are electric dipole transitions from a filled $2p$ shell into one $nd$ shell of the same atom. Other contributions to the spectrum have been subtracted.
2. The radial integral $R=\int_0^\infty R_{nd}\,r\,R_{2p}\,r^2dr$ is the same for both edges and for all $nd$ states.
3. The core-hole quantum number $j=3/2$ or $1/2$ is good in the final states: core-valence interaction does not mix the two values. The edges do not overlap, and each integration window contains all final states with its core hole.
4. Intensities are summed over three orthogonal linear polarisations $i=x,y,z$.
5. An area is taken after division of the cross section by the photon energy.

The ground state $|g\rangle$ may be any many-electron state of the valence electrons, combined with the filled core.

For polarisation $i$ the dipole cross section is

$$\sigma_i(\omega)=4\pi^2\alpha\,\hbar\omega\sum_f|\langle f|D_i|g\rangle|^2\,\delta(E_f-E_g-\hbar\omega),$$

where $D_i$ is the $i$ component of the summed electron positions. By premises 4 and 5,

$$I_j=\sum_i\int_{\text{edge }j}\frac{\sigma_i}{\hbar\omega}\,d(\hbar\omega)=4\pi^2\alpha\sum_i\sum_{f\in j}|\langle f|D_i|g\rangle|^2 .$$

Here $I_{3/2}=I_{L_3}$ and $I_{1/2}=I_{L_2}$.

## 2. From final states to holes

Let $a,a'$ label the ten $d$ spin-orbitals and $c,c'$ the six $2p$ spin-orbitals, the latter chosen as eigenstates of $j$ and $m_j$. With $\mathbf n=\mathbf r/r$, the part of the dipole operator that matters is

$$D_i=R\sum_{a,c}(T_i)_{ac}\,d_a^\dagger p_c,\qquad (T_i)_{ac}=\langle a|n_i|c\rangle .$$

By premise 3, the final states of edge $j$ form a complete set for the states with one core hole of that $j$. Their sum is therefore a projector. Acting on $D_i|g\rangle$, it keeps the terms in which $c$ belongs to $j$:

$$I_j=K\sum_i\sum_{a,a'}\sum_{c,c'\in j}(T_i)^*_{a'c'}(T_i)_{ac}\,\langle g|p_{c'}^\dagger d_{a'}d_a^\dagger p_c|g\rangle,\qquad K=4\pi^2\alpha R^2 .$$

Moving $p_c$ to the left past two $d$ operators gives no net sign. Because the core is filled, $p_{c'}^\dagger p_c$ then contributes $\delta_{cc'}$. Define the hole density matrix

$$h_{a'a}=\langle g|d_{a'}d_a^\dagger|g\rangle .$$

With $\Pi_j$ the projector on the $2p_j$ orbitals, the intensity becomes

$$I_j=K\,\mathrm{Tr}(h\,G_j),\qquad G_j=\sum_i T_i\,\Pi_j\,T_i^\dagger .$$

The number of holes and the hole expectation value are

$$n_h=\mathrm{Tr}\,h,\qquad \langle\mathbf l\cdot\mathbf s\rangle_h=\mathrm{Tr}(h\,\mathbf l\cdot\mathbf s).$$

**Sign convention.** The anticommutator gives $h=1-\rho$, with $\rho_{a'a}=\langle d_a^\dagger d_{a'}\rangle$ the electron density matrix. Over the full shell $\mathrm{Tr}(\mathbf l\cdot\mathbf s)=0$, since each spin component is traceless. Hence

$$\langle\mathbf l\cdot\mathbf s\rangle_h=-\Big\langle\sum_{\text{electrons}}\mathbf l\cdot\mathbf s\Big\rangle .$$

## 3. The core projectors

From $\mathbf l\cdot\mathbf s=\tfrac12[j(j+1)-l(l+1)-\tfrac34]$, the $2p$ shell has $\mathbf l\cdot\mathbf s=\tfrac12$ for $j=3/2$ and $-1$ for $j=1/2$. The linear functions that equal 1 on one level and 0 on the other are

$$\Pi_{3/2}=\tfrac23+\tfrac23\,\mathbf l\cdot\mathbf s,\qquad \Pi_{1/2}=\tfrac13-\tfrac23\,\mathbf l\cdot\mathbf s .$$

Two sums are now needed:

$$A=\sum_iT_iT_i^\dagger,\qquad V_k=\sum_iT_i\,l_k\,T_i^\dagger .$$

## 4. The two polarisation sums

$A$ is invariant under orbital rotations. By Schur's lemma it is a number on the $d$ shell, $A=c_0$. The three $V_k$ rotate as a vector, so by the Wigner–Eckart theorem $V_k=\kappa\,l_k$ on the $d$ shell.

Both constants follow from the stretched orbital $|l{=}2,m{=}2\rangle$. Introduce

$$C_0=n_z,\qquad C_{\pm1}=\mp\frac{n_x\pm i n_y}{\sqrt2}.$$

Multiplying out gives $\sum_i n_iXn_i=\sum_qC_qXC_q^\dagger$ for any operator $X$. The operator $C_q$ raises $m$ by $q$. Since a $p$ orbital has $m\le1$, the state $|2,2\rangle$ is reached from $|1,1\rangle$ with $q=1$ and from no other $p$ orbital. Its matrix element is

$$t=\langle2,2|C_1|1,1\rangle=2\pi\sqrt{\frac{15}{32\pi}}\sqrt{\frac{3}{8\pi}}\,\frac1{\sqrt2}\int_0^\pi\sin^5\theta\,d\theta=\sqrt{\frac25},$$

where the integral is $16/15$. Therefore:

- The expectation value of $A$ in $|2,2\rangle$ is $t^2$, so $c_0=2/5$.
- The expectation value of $V_z$ is $t^2\times1$, because the $p$ orbital has $m=1$. It also equals $2\kappa$, because the $d$ orbital has $m=2$. So $\kappa=1/5$.

The $T_i$ do not act on spin. Hence

$$\sum_iT_i\,(\mathbf l\cdot\mathbf s)_p\,T_i^\dagger=\tfrac15(\mathbf l\cdot\mathbf s)_d .$$

Inserting the core projectors,

$$G_{3/2}=\frac25\cdot\frac{2+\mathbf l\cdot\mathbf s}{3},\qquad G_{1/2}=\frac25\cdot\frac{1-\mathbf l\cdot\mathbf s}{3}.$$

## 5. Result

Taking traces with $h$,

$$I_{L_3}=\frac{2K}{15}\big(2n_h+\langle\mathbf l\cdot\mathbf s\rangle_h\big),\qquad I_{L_2}=\frac{2K}{15}\big(n_h-\langle\mathbf l\cdot\mathbf s\rangle_h\big).$$

The sum is

$$I_{L_3}+I_{L_2}=\tfrac25K\,n_h .$$

At fixed $R$, the total white-line area is proportional to the number of $d$ holes. The quotient, for $n_h>0$, is

$$\boxed{B=\frac23+\frac{\langle\mathbf l\cdot\mathbf s\rangle_h}{3n_h}}$$

With $r=\langle\mathbf l\cdot\mathbf s\rangle_h/n_h$, the intensity ratio for $r<1$ is

$$\frac{I_{L_3}}{I_{L_2}}=\frac{2+r}{1-r}.$$

On the $d$ shell, $\mathbf l\cdot\mathbf s$ equals $1$ for $j=5/2$ and $-3/2$ for $j=3/2$. This gives the following cases.

| Holes | $r$ | $B$ |
|---|---|---|
| pure $d_{5/2}$ | $1$ | $1$ |
| no net spin-orbit value | $0$ | $2/3$ |
| pure $d_{3/2}$ | $-3/2$ | $1/6$ |

Since $h$ has no negative eigenvalues, $r$ lies between $-3/2$ and $1$, and $B$ lies between $1/6$ and $1$.

## 6. Ir$^{4+}$ with a $j=1/2$ hole

**Model.** With formal charges Sr$^{2+}$ and O$^{2-}$, neutrality of Sr$_2$IrO$_4$ gives Ir$^{4+}$. Of the nine valence electrons of Ir, five remain, taken as $5d^5$. Thus $n_h=5$. The ion is modelled by independent electrons in an ideal octahedral field:

$$H=\zeta\,\mathbf l\cdot\mathbf s+\Delta P_e,\qquad 0<\zeta<\Delta .$$

$P_e$ projects on the $e_g$ orbitals $|0\rangle$ and $(|2\rangle+|{-2}\rangle)/\sqrt2$, labelled by $m$. The $t_{2g}$ orbitals are $|1\rangle$, $|{-1}\rangle$ and $(|2\rangle-|{-2}\rangle)/\sqrt2$.

**The $j=1/2$ doublet.** Consider

$$|\phi\rangle=\frac{|{-2}\uparrow\rangle+2|{-1}\downarrow\rangle-|2\uparrow\rangle}{\sqrt6}.$$

It contains $t_{2g}$ orbitals and no $e_g$ part, so $P_e|\phi\rangle=0$. In the basis $|j,m_j\rangle$ it reads

$$|\phi\rangle=\sqrt{\tfrac56}\,|\tfrac52,-\tfrac32\rangle-\sqrt{\tfrac16}\,|\tfrac52,\tfrac52\rangle .$$

Hence $\mathbf l\cdot\mathbf s\,|\phi\rangle=|\phi\rangle$, and the energy is $\zeta$. Time reversal gives a partner with the same properties. The label $j=1/2$ denotes this doublet by its effective angular momentum within $t_{2g}$; its atomic $j$ is $5/2$. Since $G_{1/2}|\phi\rangle=0$, a hole in the doublet adds nothing to $L_2$.

**The other eight states.** Both terms of $H$ leave the remaining space invariant. It consists of four $t_{2g}$ and four $e_g$ spin-orbitals. The matrix of $\mathbf l$ within $e_g$ vanishes: $l_x$ and $l_y$ change $m$ by one, and the $l_z$ contributions of $m=\pm2$ cancel. In blocks $(t_{2g},e_g)$,

$$M=\mathbf l\cdot\mathbf s=\begin{pmatrix}Q&V\\V^\dagger&0\end{pmatrix}.$$

The eigenvalues of $M$ are $1$ and $-3/2$, so $(M-1)(M+\tfrac32)=0$, or

$$M^2+\tfrac12M-\tfrac32=0 .$$

- The $e_g$ block gives $V^\dagger V=3/2$, so the square matrix $V$ is invertible and is $\sqrt{3/2}$ times a unitary matrix.
- The off-diagonal block gives $(Q+\tfrac12)V=0$, so $Q=-1/2$.

Absorbing the unitary matrix into the $e_g$ basis leaves four identical blocks of $H$:

$$\begin{pmatrix}-\zeta/2&\sqrt{3/2}\,\zeta\\\sqrt{3/2}\,\zeta&\Delta\end{pmatrix}.$$

Their eigenvalues are

$$E_\pm=\tfrac12\Big(\Delta-\tfrac{\zeta}{2}\pm W\Big),\qquad W=\sqrt{\big(\Delta+\tfrac{\zeta}{2}\big)^2+6\zeta^2}.$$

A diagonal element lies between the two eigenvalues, so $E_-\le-\zeta/2<\zeta<\Delta\le E_+$. Five electrons fill the lower quartet and put one electron in the doublet. The holes are one in the doublet and four in the upper quartet.

**Hole expectation value.** By the Hellmann–Feynman theorem, each state of the upper quartet has

$$\lambda=\langle\mathbf l\cdot\mathbf s\rangle_+=\frac{\partial E_+}{\partial\zeta}=-\frac14+\frac{2\Delta+25\zeta}{8W}.$$

Adding the doublet hole,

$$\langle\mathbf l\cdot\mathbf s\rangle_h=1+4\lambda=\frac{2\Delta+25\zeta}{2W},\qquad B=\frac23+\frac{2\Delta+25\zeta}{30W}.$$

For $\zeta/\Delta\to0$, $\lambda\to0$ and $B\to11/15$: the one doublet hole is averaged with four $e_g$ holes that carry no net spin-orbit value.

**Numbers.** Take the assumed model parameters $\zeta$ = 0.4 eV and $\Delta$ = 3 eV. Then:

- $W$ = 3.35 eV, and each upper-quartet hole has $\lambda$ = 0.348.
- The five holes together have $\langle\mathbf l\cdot\mathbf s\rangle_h$ = 2.39, of which the $j=1/2$ hole supplies 1.
- The branching ratio is $B$ = 0.826, compared with 0.667 for $r=0$ and 0.733 for $\zeta/\Delta\to0$.
- The intensity ratio is $I_{L_3}/I_{L_2}$ = 4.75.

In this model, spin-orbit mixing between $t_{2g}$ and $e_g$ raises $B$ above $11/15$, because it gives the four upper holes a positive $\lambda$.